# Testing a kinetic Monte Carlo rate table on a three-site ring: test program

```python
# Result under test: a three-site ring with clockwise rate 2/s and
# anticlockwise rate 1/s has uniform stationary occupation but a net
# current 1/3 per second, so it cannot describe undriven thermal hopping.
# cw[i]  : rate from site i to site i+1 (modulo 3), in 1/s
# acw[i] : rate of the reverse hop, from site i+1 to site i, in 1/s
# Generator convention: G[j, i] is the rate i -> j; columns sum to zero.
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import expm_multiply


def ring_generator(cw, acw):
    G = np.zeros((3, 3))
    for i in range(3):
        j = (i + 1) % 3
        G[j, i] += cw[i]
        G[i, j] += acw[i]
    return G - np.diag(G.sum(axis=0))


def stationary(G):
    n = len(G)
    A = np.vstack([G, np.ones(n)])
    rhs = np.zeros(n + 1)
    rhs[-1] = 1.0
    return np.linalg.lstsq(A, rhs, rcond=None)[0]


def edge_currents(cw, acw):
    p = stationary(ring_generator(cw, acw))
    return np.array([cw[i]*p[i] - acw[i]*p[(i+1) % 3] for i in range(3)])


def tree_sum(a, b):
    total = 0.0
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        total += a[j]*a[k] + b[i]*a[k] + b[j]*b[i]
    return total


a, b = 2.0, 1.0
cw, acw = np.full(3, a), np.full(3, b)
G = ring_generator(cw, acw)
p = stationary(G)
currents = edge_currents(cw, acw)
J = currents[0]
assert np.allclose(p, 1/3, atol=1e-12)
assert np.linalg.matrix_rank(G) == 2
assert np.allclose(currents, (a-b)/3, atol=1e-12)
eigs = np.linalg.eigvals(G)
slow = eigs[np.argmax(eigs.imag)]
assert abs(slow - (-1.5*(a+b) + 0.5j*math.sqrt(3)*(a-b))) < 1e-10

# General ring current, and Boltzmann occupation when saddles are shared.
rng = np.random.default_rng(7)
for _ in range(50):
    x, y = rng.uniform(0.2, 4, 3), rng.uniform(0.2, 4, 3)
    predicted = (np.prod(x) - np.prod(y))/tree_sum(x, y)
    assert np.allclose(edge_currents(x, y), predicted, atol=1e-11)
    energy, saddle = rng.normal(size=3), rng.uniform(3, 5, 3)
    x = np.exp(energy - saddle)
    y = np.exp(np.roll(energy, -1) - saddle)
    boltzmann = np.exp(-energy)/np.exp(-energy).sum()
    # Rates near exp(-4) make the linear solve less well scaled.
    assert np.allclose(stationary(ring_generator(x, y)), boltzmann, atol=1e-9)
    assert np.max(np.abs(edge_currents(x, y))) < 1e-9
trees = tree_sum(cw, acw)

# Try to explain the log rate ratios by site energies (in units of kT).
incidence = np.array([[1, -1, 0], [0, 1, -1], [-1, 0, 1]], float)
log_ratio = np.log(cw/acw)
fit_energy = np.linalg.lstsq(incidence, log_ratio, rcond=None)[0]
misfit = log_ratio - incidence @ fit_energy
assert np.ptp(fit_energy) < 1e-12
assert np.allclose(misfit, math.log(2), atol=1e-12)
affinity = log_ratio.sum()

# Counting statistics from the leading eigenvalue of the tilted generator.


def count_exponent(s):
    H = G.copy()
    H[0, 2] *= math.exp(s)
    H[2, 0] *= math.exp(-s)
    return np.max(np.linalg.eigvals(H).real)


h = 1e-3
lp, l0, lm = count_exponent(h), count_exponent(0), count_exponent(-h)
count_mean = (lp - lm)/(2*h)
count_var = (lp - 2*l0 + lm)/h**2
assert abs(count_mean - J) < 1e-6
assert abs(count_var - (a+b)/9) < 1e-6
detect_time = 25*count_var/count_mean**2
detect_hops = detect_time*(a+b)


# Event-by-event kinetic Monte Carlo.
def run_kmc(x, y, duration, seed):
    gen = random.Random(seed)
    site, clock, crossings, hops, entropy = 0, 0.0, 0, 0, 0.0
    residence = [0.0, 0.0, 0.0]
    while True:
        back_edge = (site - 1) % 3
        forward, backward = x[site], y[back_edge]
        wait = gen.expovariate(forward + backward)
        if clock + wait > duration:
            residence[site] += duration - clock
            break
        clock += wait
        residence[site] += wait
        hops += 1
        if gen.random()*(forward + backward) < forward:
            entropy += math.log(forward/y[site])
            crossings += int(site == 2)
            site = (site + 1) % 3
        else:
            entropy += math.log(backward/x[back_edge])
            crossings -= int(site == 0)
            site = back_edge
    return (np.array(residence)/duration, crossings/duration,
            hops, entropy/duration)


duration = 20000.0
occ, J_kmc, hops, entropy_kmc = run_kmc(cw, acw, duration, 11)
J_error = math.sqrt(count_var/duration)
entropy_rate = J*affinity
entropy_error = math.log(2)*math.sqrt((a+b)/duration)
assert np.max(np.abs(occ - p)) < 0.012
assert abs(J_kmc - J) < 5*J_error
assert abs(entropy_kmc - entropy_rate) < 5*entropy_error

# Barriers in the rough regime of Pt on Pt(111).
T, attempt = 100.0, 1e13
kB = const.k/const.e
kT = kB*T
barrier_cw = kT*math.log(attempt/a)
barrier_acw = kT*math.log(attempt/b)
mismatch = barrier_acw - barrier_cw
repaired = attempt*math.exp(-(barrier_cw + barrier_acw)/(2*kT))
assert abs(repaired - math.sqrt(a*b)) < 1e-10
fixed = np.full(3, repaired)
assert np.max(np.abs(edge_currents(fixed, fixed))) < 1e-12
occ_fix, J_fix, hops_fix, _ = run_kmc(fixed, fixed, duration, 23)
J_fix_error = math.sqrt(2*repaired/9/duration)
assert abs(J_fix) < 5*J_fix_error
assert np.max(np.abs(occ_fix - 1/3)) < 0.012


# Mechanical load: work w in eV is delivered per clockwise hop.
def loaded_current(w):
    tilt = math.exp(-w/(2*kT))
    return edge_currents(cw*tilt, acw/tilt)[0]


stall = brentq(loaded_current, 0, 5*kT)
assert abs(stall - kT*math.log(2)) < 1e-10
half_load = stall/2
net_hops_loaded = 3*loaded_current(half_load)
power = half_load*net_hops_loaded
assert power > 0


# The same directional table continued over a periodic triangular lattice.
directions = [(1, 0), (0, 1), (-1, -1)]
e1 = np.array([1.0, 0.0])
e2 = np.array([-0.5, math.sqrt(3)/2])


def terrace_generator(n, forward, backward):
    M = np.zeros((n*n, n*n))
    for u in range(n):
        for v in range(n):
            start = u*n + v
            for du, dv in directions:
                ahead = ((u+du) % n)*n + (v+dv) % n
                behind = ((u-du) % n)*n + (v-dv) % n
                M[ahead, start] += forward
                M[behind, start] += backward
    return M - np.diag(M.sum(axis=0))


n = 6
terrace = terrace_generator(n, a, b)
pt = stationary(terrace)
assert np.allclose(pt, 1/n**2, atol=1e-12)
neighbour = n
edge_flow = terrace[neighbour, 0]*pt[0] - terrace[0, neighbour]*pt[neighbour]
flow_per_occ = edge_flow/pt[0]
assert abs(flow_per_occ - J/p[0]) < 1e-10
triangle = [0, n, n+1]
outside = [s for s in range(n*n) if s not in triangle]
escape = terrace[np.ix_(outside, triangle)].sum(axis=0)
inside = -np.diag(terrace)[triangle] - escape
assert np.allclose(escape, 2*(a+b)) and np.allclose(inside, a+b)
inner_hops = inside[0]/escape[0]

size, spread_time = 31, 0.5
start = np.zeros(size*size)
start[0] = 1.0
index = np.arange(size)
signed = np.where(index > size//2, index-size, index)
positions = np.array([u*e1 + v*e2 for u in signed for v in signed])
msd, drift = [], []
for f, r in [(a, b), ((a+b)/2, (a+b)/2)]:
    M = csc_matrix(terrace_generator(size, f, r))
    density = expm_multiply(M*spread_time, start)
    drift.append(np.linalg.norm(density @ positions)/spread_time)
    msd.append(density @ np.sum(positions**2, axis=1))
assert max(drift) < 1e-7
assert abs(msd[0] - msd[1]) < 1e-7
assert abs(msd[0] - 3*(a+b)*spread_time) < 1e-7
spacing = 0.277
diffusion = msd[0]*spacing**2/(4*spread_time)

# Sizes of neglected effects; inputs are rough assumptions.
T_use = 120.0
a_hot = attempt*math.exp(-barrier_cw/(kB*T_use))
b_hot = attempt*math.exp(-barrier_acw/(kB*T_use))
J_hot = edge_currents(np.full(3, a_hot), np.full(3, b_hot))[0]
assert abs(a_hot/b_hot - (a/b)**(T/T_use)) < 1e-10
flux = 1e-3
deposition_ratio = 3*flux/(a+b)
hcp_offset = 0.1
hcp_weight = math.exp(-hcp_offset/kT)

mass = 195.08*const.atomic_mass
path = spacing*1e-9/math.sqrt(3)
height = barrier_cw*const.e


def potential(x):
    return 0.5*height*math.cos(2*math.pi*x/path)


dx = path*1e-3
curvature = (potential(dx)-2*potential(0)+potential(-dx))/dx**2
top_frequency = math.sqrt(-curvature/mass)/(2*math.pi)
formula_frequency = math.sqrt(height/(2*mass))/path
assert abs(top_frequency/formula_frequency - 1) < 1e-5
quantum = const.h*top_frequency/(const.k*T)
tunnel = (quantum/2)/math.sin(quantum/2)


def thermal_transmission(e):
    # Logarithmic form avoids overflow far below the barrier top.
    return math.exp(-e - np.logaddexp(0, -2*math.pi*e/quantum))


tunnel_quad = quad(thermal_transmission, -40, 40, points=[0], limit=300)[0]
assert abs(tunnel_quad - tunnel) < 1e-6

barrier_error = 0.020
errors = rng.normal(0, barrier_error, (200000, 6))
loop_errors = errors[:, :3].sum(axis=1) - errors[:, 3:].sum(axis=1)
loop_spread = loop_errors.std()
assert abs(loop_spread/(math.sqrt(6)*barrier_error) - 1) < 0.01

print(f"Clockwise, anticlockwise rates: {a:.1f}, {b:.1f} 1/s")
print("Stationary occupations:", np.round(p, 6))
print(f"Net current on each edge: {J:.6f} 1/s")
print(f"Complex eigenvalue: {slow.real:.4f} + {slow.imag:.4f}i 1/s")
print(f"Loop products: {np.prod(cw):.1f}, {np.prod(acw):.1f} 1/s^3")
print(f"Spanning-tree sum: {trees:.1f} 1/s^2")
print(f"Loop affinity / kT: {affinity:.6f}")
print(f"Unexplained log ratio per edge: {misfit[0]:.6f}")
print(f"Entropy production / k: {entropy_rate:.6f} 1/s")
print(f"Turn-count variance rate: {count_var:.6f} 1/s")
print(f"Five-sigma time: {detect_time:.2f} s")
print(f"Mean hops in that time: {detect_hops:.1f}")
print(f"KMC duration: {duration:.0f} s; hops: {hops}")
print("KMC occupations:", np.round(occ, 4))
print(f"KMC current: {J_kmc:.5f} 1/s")
print(f"Expected standard error: {J_error:.5f} 1/s")
print(f"KMC entropy production / k: {entropy_kmc:.5f} 1/s")
print(f"Temperature: {T:.1f} K; kT: {kT*1000:.4f} meV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Clockwise barrier: {barrier_cw:.6f} eV")
print(f"Anticlockwise barrier: {barrier_acw:.6f} eV")
print(f"Barrier mismatch per hop: {mismatch*1000:.4f} meV")
print(f"Barrier mismatch per loop: {3*mismatch*1000:.4f} meV")
print(f"Repaired rate, both ways: {repaired:.6f} 1/s")
print(f"Repaired KMC current: {J_fix:.5f} 1/s; hops: {hops_fix}")
print(f"Repaired standard error: {J_fix_error:.5f} 1/s")
print(f"Stall work per hop: {stall*1000:.4f} meV")
print(f"Half-stall work per hop: {half_load*1000:.4f} meV")
print(f"Net hops at half stall: {net_hops_loaded:.5f} 1/s")
print(f"Apparent power at half stall: {power*1000:.5f} meV/s")
print(f"Terrace edge current / occupation: {flow_per_occ:.5f} 1/s")
print(f"Terrace drift below 1e-7 spacings/s: {max(drift) < 1e-7}")
print(f"MSD time: {spread_time:.2f} s")
print(f"MSD, faulty table: {msd[0]:.6f} spacing^2")
print(f"MSD, symmetric table: {msd[1]:.6f} spacing^2")
print(f"Site spacing: {spacing:.3f} nm")
print(f"Terrace diffusion coefficient: {diffusion:.5f} nm^2/s")
print(f"Escape rate from triangle: {escape[0]:.2f} 1/s")
print(f"Mean inner hops before escape: {inner_hops:.3f}")
print(f"Higher temperature of use: {T_use:.1f} K")
print(f"Rates there: {a_hot:.2f}, {b_hot:.2f} 1/s")
print(f"Rate ratio there: {a_hot/b_hot:.4f}")
print(f"Edge current there: {J_hot:.3f} 1/s")
print(f"Assumed deposition flux: {flux:.4f} monolayer/s")
print(f"Deposition / hop rate on triangle: {deposition_ratio:.5f}")
print(f"Assumed hcp energy offset: {hcp_offset:.3f} eV")
print(f"hcp/fcc Boltzmann weight: {hcp_weight:.3e}")
print(f"Barrier-top frequency: {top_frequency/1e12:.4f} THz")
print(f"Tunnelling enhancement factor: {tunnel:.5f}")
print(f"Assumed error per barrier: {barrier_error*1000:.1f} meV")
print(f"Resulting loop-error spread: {loop_spread*1000:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
Clockwise, anticlockwise rates: 2.0, 1.0 1/s
Stationary occupations: [0.333333 0.333333 0.333333]
Net current on each edge: 0.333333 1/s
Complex eigenvalue: -4.5000 + 0.8660i 1/s
Loop products: 8.0, 1.0 1/s^3
Spanning-tree sum: 21.0 1/s^2
Loop affinity / kT: 2.079442
Unexplained log ratio per edge: 0.693147
Entropy production / k: 0.693147 1/s
Turn-count variance rate: 0.333333 1/s
Five-sigma time: 75.00 s
Mean hops in that time: 225.0
KMC duration: 20000 s; hops: 60220
KMC occupations: [0.3362 0.3334 0.3304]
KMC current: 0.33555 1/s
Expected standard error: 0.00408 1/s
KMC entropy production / k: 0.69779 1/s
Temperature: 100.0 K; kT: 8.6173 meV
Attempt frequency: 1.0e+13 1/s
Clockwise barrier: 0.251975 eV
Anticlockwise barrier: 0.257948 eV
Barrier mismatch per hop: 5.9731 meV
Barrier mismatch per loop: 17.9192 meV
Repaired rate, both ways: 1.414214 1/s
Repaired KMC current: -0.00480 1/s; hops: 56552
Repaired standard error: 0.00396 1/s
Stall work per hop: 5.9731 meV
Half-stall work per hop: 2.9865 meV
Net hops at half stall: 0.49259 1/s
Apparent power at half stall: 1.47113 meV/s
Terrace edge current / occupation: 1.00000 1/s
Terrace drift below 1e-7 spacings/s: True
MSD time: 0.50 s
MSD, faulty table: 4.500000 spacing^2
MSD, symmetric table: 4.500000 spacing^2
Site spacing: 0.277 nm
Terrace diffusion coefficient: 0.17264 nm^2/s
Escape rate from triangle: 6.00 1/s
Mean inner hops before escape: 0.500
Higher temperature of use: 120.0 K
Rates there: 261.53, 146.78 1/s
Rate ratio there: 1.7818
Edge current there: 38.251 1/s
Assumed deposition flux: 0.0010 monolayer/s
Deposition / hop rate on triangle: 0.00100
Assumed hcp energy offset: 0.100 eV
hcp/fcc Boltzmann weight: 9.125e-06
Barrier-top frequency: 1.5609 THz
Tunnelling enhancement factor: 1.02377
Assumed error per barrier: 20.0 meV
Resulting loop-error spread: 48.91 meV
finished without a failed check
```
